# Why photon recycling lengthens the radiative lifetime of a semiconductor film

A photon emitted inside a semiconductor film can be absorbed across the gap in the same film and make a new electron–hole pair. The emission has then cost the film nothing. If this happens with probability $P_r$, the radiative loss is governed not by the microscopic coefficient $B$ but by

$$B_{\rm eff}=(1-P_r)\,B ,\qquad \tau_{\rm eff}=\frac{1}{B_{\rm eff}N_A}=\frac{\tau_{\rm rad}}{1-P_r},\qquad \tau_{\rm rad}=\frac{1}{BN_A}. \tag{1}$$

The lifetimes refer to p-type material with hole density $N_A$ and few excess carriers. Pairs emit as often as they would without recycling, but a share $P_r$ of the emissions is undone. For the 2 µm GaAs film worked out below, $\tau_{\rm rad}=12$ ns becomes about 630 ns when the film is surrounded by air, and about 60 ns when it sits on a substrate that collects its light.

## From two balances to one coefficient

Let $n$ and $p$ be the electron and hole densities, uniform over the film, with both bands nondegenerate. Photons are emitted at the rate $Bnp$ per volume. Let $K(t')\,dt'$ be the probability that a photon is absorbed across the gap at an age between $t'$ and $t'+dt'$. Near the gap each such absorption makes one pair, so pairs are regenerated at the rate

$$G(t)=\int_0^\infty K(t')\,B\,np(t-t')\,dt',\qquad \int_0^\infty K(t')\,dt'=P_r .$$

Carriers change little during the life of a photon. Expanding $np(t-t')\approx np(t)-t'\,d(np)/dt$ gives $G=P_rB\,np$ plus a correction whose relative size is the photon life divided by the carrier lifetime. Dropping it,

$$\frac{dn}{dt}=-B\,np+P_rB\,np+g_0=-(1-P_r)B\,np+g_0 .$$

Here $g_0$ is the generation by thermal photons that come from the surroundings and from parasitic absorbers. It does not depend on $n$. In equilibrium $np=n_i^2$ and $dn/dt=0$, so $g_0=(1-P_r)Bn_i^2$, and

$$\frac{dn}{dt}=-B_{\rm eff}\,(np-n_i^2). \tag{2}$$

**Low injection.** Write $n=n_{\rm eq}+\delta$ and $p=N_A+\delta$, with $n_{\rm eq}N_A=n_i^2$. Then

$$np-n_i^2=\delta\,(N_A+n_{\rm eq}+\delta)\approx N_A\,\delta\qquad(\delta,\,n_{\rm eq}\ll N_A),$$

so $\delta$ decays exponentially at the rate $B_{\rm eff}N_A$. Recombination that emits no light returns no photons and is not stretched. It adds its own rate:

$$\frac1\tau=\frac1{\tau_{nr}}+(1-P_r)\,BN_A . \tag{3}$$

As $P_r\to1$ the measured lifetime tends to $\tau_{nr}$, not to infinity.

The light that leaves the film is a fixed fraction of $Bnp$. Recycling therefore changes the height of the luminescence signal, but the signal still decays with the carriers.

**The same result by counting.** In a time $dt$ a pair emits with probability $dt/\tau_{\rm rad}$, and the emission is final with probability $1-P_r$. The chance of final radiative loss is $(1-P_r)\,dt/\tau_{\rm rad}$ whatever happened before, which is the law of an exponential decay with lifetime $\tau_{\rm rad}/(1-P_r)$. Without nonradiative loss, the mean number of emissions per lost pair is $1+P_r+P_r^2+\dots=1/(1-P_r)$.

**High injection.** In an undoped film with $n=p\gg n_i$ and no nonradiative loss, $dn/dt=-B_{\rm eff}n^2$. Dividing by $-n^2$ gives $d(1/n)/dt=B_{\rm eff}$, hence

$$n(t)=\frac{n_0}{1+B_{\rm eff}n_0t}.$$

The luminescence $I\propto n^2$ falls at the momentary rate $-d\ln I/dt=2B_{\rm eff}n$, twice the rate of the carriers. That factor of two has to be removed before a coefficient is read from the light. With nonradiative loss, $u=1/n$ obeys $du/dt=u/\tau_{nr}+B_{\rm eff}$, with the solution

$$\frac1{n(t)}=\left(\frac1{n_0}+B_{\rm eff}\tau_{nr}\right)e^{t/\tau_{nr}}-B_{\rm eff}\tau_{nr}.$$

The bimolecular part shows clearly in the decay if $B_{\rm eff}n_0\tau_{nr}$ is not small. Recycling makes this harder to reach, because it lowers $B_{\rm eff}$ and leaves $\tau_{nr}$ alone.

## What the film emits inside

$P_r$ depends on how strongly the film absorbs its own spectrum, and detailed balance supplies that spectrum. With constant refractive index $n_r$, a photon of energy $E$ has wave number $k=2\pi n_rE/(hc)$. Two polarizations give $k^2dk/\pi^2$ modes per volume, which is $8\pi n_r^3E^2dE/(h^3c^3)$. For $E\gg kT$ each mode holds $e^{-E/kT}$ photons in equilibrium. They are absorbed across the gap at the rate $\alpha(E)\,c/n_r$, where $\alpha$ is the interband absorption coefficient. Emission must balance absorption at each energy, so the equilibrium emission per volume, time and energy is

$$r(E)=\frac{8\pi n_r^2E^2}{h^3c^2}\,\alpha(E)\,e^{-E/kT},\qquad B=\frac1{n_i^2}\int r(E)\,dE . \tag{4}$$

Under excitation, with each band in thermal equilibrium within itself, the occupation factor for emission at energy $E$ is $e^{-(E-\Delta\mu)/kT}$, where $\Delta\mu$ is the splitting of the quasi-Fermi levels. Since $np=n_i^2e^{\Delta\mu/kT}$, all energies grow by the same factor $np/n_i^2$. The spectral shape, and with it $P_r$, is independent of density as long as the carriers are nondegenerate and do not bleach the absorption.

## Where the photons go

Let the film extend sideways without limit and have thickness $d$ and total absorption $\alpha_t=\alpha+\alpha_{\rm par}$, where $\alpha_{\rm par}$ makes no pairs. Emission is isotropic, so $\mu=|\cos\theta|$, measured from the film normal, is uniformly distributed between 0 and 1. Rays are followed without interference.

A photon born at distance $z$ from the face it approaches travels $z/\mu$ to reach it. Averaging over uniform birth depth, with $x=\alpha_td/\mu$, the probability of arriving is

$$U=\frac1d\int_0^d e^{-\alpha_tz/\mu}\,dz=\frac{1-e^{-x}}{x}.$$

A full crossing is survived with probability $T=e^{-x}$. Let the faces reflect with probabilities $R_1$ and $R_2$. A photon that starts toward face 1 leaves there with probability $U(1-R_1)$, or is reflected, crosses, and leaves at face 2 with probability $UR_1T(1-R_2)$. Each further round trip multiplies both terms by $R_1R_2T^2$, so the geometric series contributes $1/(1-R_1R_2T^2)$. A start toward face 2 has the indices exchanged. Averaging the two starts and collecting terms,

$$L=\frac U2\,\frac{(1-R_1)(1+R_2T)+(1-R_2)(1+R_1T)}{1-R_1R_2T^2}. \tag{5}$$

For equal faces the numerator is $2(1-R)(1+RT)$ and the denominator $(1-RT)(1+RT)$, so $L=U(1-R)/(1-RT)$.

At a face to air, $R$ is $r_s^2$ or $r_p^2$ with

$$r_s=\frac{n_r\mu-\mu_o}{n_r\mu+\mu_o},\quad r_p=\frac{\mu-n_r\mu_o}{\mu+n_r\mu_o},\quad \mu_o=\sqrt{1-n_r^2(1-\mu^2)} .$$

Below $\mu_c=\sqrt{1-1/n_r^2}$ reflection is total and $R=1$. The leaving probability $P_{\rm out}(E)$ is $L$ integrated over $\mu$ from 0 to 1 and averaged over the two polarizations. A photon that does not leave is absorbed, and the share $\alpha/\alpha_t$ of absorptions makes pairs. Therefore

$$P_r=\left\langle\frac{\alpha}{\alpha_t}\,\bigl(1-P_{\rm out}\bigr)\right\rangle , \tag{6}$$

where the brackets denote the average weighted with $r(E)$.

Two limits show what controls the result.

- **Weak absorption in one crossing, air on both sides.** Inside the escape cones $U$ and $T$ tend to 1, so $L\to1$; outside them $L=0$. Then $P_{\rm out}\to1-\mu_c$. All other photons are trapped, however weak the absorption, and are recycled unless a parasitic absorber takes them. With index-matched, light-collecting surroundings on both sides, $R=0$ and $P_{\rm out}\to1$, so recycling disappears.
- **Strong absorption in one crossing, air on both sides.** Then $T\to0$ and $U\to\mu/(\alpha_td)$, so $P_{\rm out}$ at a given energy falls as $1/d$. Light gets out from a layer near each face.

## A 2 µm GaAs film

The parameters are rough typical values for GaAs at 300 K: gap $E_g=1.42$ eV, $n_r=3.5$, and electron and hole masses of 0.067 and 0.5 electron masses. The absorption is $8000\ \mathrm{cm^{-1}}$ at the gap. Below it, $\alpha$ falls as $e^{(E-E_g)/7\,\mathrm{meV}}$; above it, $\alpha$ is multiplied by $1+(E-E_g)/(140\ \mathrm{meV})$. The film has $N_A=10^{17}\ \mathrm{cm^{-3}}$, $\alpha_{\rm par}=5\ \mathrm{cm^{-1}}$ and $\tau_{nr}=1000$ ns, and is held between thin transparent windows.

The band densities of states $2(2\pi mkT/h^2)^{3/2}$ are $4.35\times10^{17}$ and $8.87\times10^{18}\ \mathrm{cm^{-3}}$. The square root of their product, times $e^{-E_g/2kT}$, gives $n_i=2.32\times10^6\ \mathrm{cm^{-3}}$. The integrals over $E$ and $\mu$ were done by Gauss–Legendre quadrature. Equation (4) yields $B=8.38\times10^{-10}\ \mathrm{cm^3/s}$, so

$$\tau_{\rm rad}=\frac1{8.38\times10^{-10}\times10^{17}}\ \mathrm s=11.9\ \mathrm{ns}.$$

**Film in air.** The two escape cones hold 4.2% of all directions. Absorption and partial reflection inside the cones reduce the share of photons that leave to 1.58%. Another 0.30% is lost to parasitic absorption, and $P_r=0.9812$. Thus

$$B_{\rm eff}=0.0188\times8.38\times10^{-10}=1.58\times10^{-11}\ \mathrm{cm^3/s},\qquad\tau_{\rm eff}=634\ \mathrm{ns}.$$

The stretch is a factor of 53. Equation (3) gives the lifetime a decay measurement would return in this model: $1/(1/634+1/1000)=388$ ns. Reading it as purely radiative without recycling would give $1/(388\ \mathrm{ns}\times N_A)=2.6\times10^{-11}\ \mathrm{cm^3/s}$, about 32 times below the true $B$.

**Film on a substrate.** Keep the film the same, but let its back face pass all light into an index-matched substrate that absorbs it, so $R_2=0$. Pairs made in the substrate are lost to the film. Now $P_r=0.80$, $B_{\rm eff}=1.68\times10^{-10}\ \mathrm{cm^3/s}$ and $\tau_{\rm eff}=60$ ns; with nonradiative loss, 56 ns. $B$, doping and $\tau_{nr}$ were held fixed. The change of lifetime comes from the fate of the photons alone.

**Thickness.** In air, films of 0.5, 2 and 8 µm have radiative lifetimes of 374, 634 and 1315 ns. The growth is slower than proportional to $d$ for two reasons. Escape at a given energy falls as $1/d$ only if one crossing absorbs strongly; at the gap $\alpha d$ is 0.4, 1.6 and 6.4 in the three films, and in the absorption tail it is smaller still. Parasitic loss, proportional to $1-P_{\rm out}$, does not fall with thickness at all.

## How far to trust the number

When $P_r$ is near one, $\tau_{\rm eff}$ is set by a small difference. From (1), $\delta\tau_{\rm eff}/\tau_{\rm eff}\approx\delta P_r/(1-P_r)$, so here an error of 0.001 in $P_r$ moves the radiative lifetime by 5%. Changing $\alpha_{\rm par}$ from 5 to 0 or $20\ \mathrm{cm^{-1}}$ gives 754 or 494 ns. A long lifetime in a lifted film measures the optical losses as much as it measures $B$.

The effects left out have these sizes for the example:

- **Interference.** By reciprocity, the light leaving the film follows from its absorptance for light from outside. Computing that absorptance with coherent waves changes $P_{\rm out}$ by −3.5% at 2 µm and gives 653 ns. For thicknesses from 1.94 to 2.19 µm, about two interference fringes, the change lies between −4.2% and +3.4%. The internal emission rate was kept at its bulk value.
- **Finite spot.** A trapped photon travels sideways a distance $s$ with survival probability $e^{-\alpha_ts/\sin\theta}$. From the centre of an illuminated spot of 1 mm radius, 0.03% of all photons are reabsorbed outside it. Counting them as lost gives 625 ns for the early decay at the centre. Over many emissions, about 1% of the pairs born there end outside the spot. A microscope spot is another matter: about 30 meV below the gap $\alpha$ is near $100\ \mathrm{cm^{-1}}$, and such photons travel about 100 µm.
- **Carrier diffusion.** For a mobility of $3000\ \mathrm{cm^2/Vs}$, the diffusion coefficient is $D=78\ \mathrm{cm^2/s}$. Density differences across the film relax in $d^2/(\pi^2D)=52$ ps, far below $\tau_{\rm rad}$, which supports the uniform density. Sideways, diffusion alone gives a spread $\sqrt{D\tau}=55$ µm in 388 ns. Repeated emission and reabsorption also moves pairs sideways. With it, the same measure, half the root-mean-square displacement, rises to about 130 µm, mainly through rare long flights of weakly absorbed photons. The value depends strongly on $\alpha_{\rm par}$, which cuts these flights short. The spot must be much wider than that.
- **Photon storage.** The mean path of a photon is $(1-P_{\rm out})/\alpha_t$. Averaged over the spectrum and divided by $c/n_r$, it gives a photon life of 0.07 ps. The delay is negligible; the lifetime is long because emissions are repeated, not because light is stored.
- **Auger recombination.** With a rough coefficient of $5\times10^{-30}\ \mathrm{cm^6/s}$, its rate is 3% of $B_{\rm eff}N_A$. It belongs in $1/\tau_{nr}$.
- **Degeneracy.** The hole density is 1.1% of the valence-band density of states, so Boltzmann statistics serve well.

AlGaAs layers on both faces can serve as the windows and keep carriers away from the surfaces. The numbers above treat the faces as bare GaAs against air. Windows of index 3.3 leave the escape cone unchanged but lower the reflection inside it; at 65 nm, near a quarter wave, $P_{\rm out}$ rises by about 4% and the radiative lifetime falls to about 613 ns. Measured values of $B$ for GaAs at room temperature are a few $10^{-10}\ \mathrm{cm^3/s}$, so the computed one is on the high side; at fixed $P_r$ the radiative lifetimes scale as $1/B$. The factor of 53 belongs to a clean film with air on both sides and to $n_r=3.5$. With $n_r=3.6$, closer to the value at the gap, the factor is 56 and $B$ is 6% larger, while the radiative lifetime in air barely moves (633 ns). An absorbing cap, or a metal contact that absorbs more light than the bare face would let out, lowers it. On a substrate, the index match is only approximate. A thick cladding of index 3.3 reflects grazing rays totally and steeper rays in part at both of its interfaces. This raises $P_r$ from 0.80 to 0.832 and the radiative lifetime from 60 to 71 ns; total reflection alone would give 69 ns.

## What to do about it

Report $B_{\rm eff}$ together with thickness, surroundings and spot size, since it belongs to the structure and not to the material. To obtain $B$, compute $P_r$ from the measured absorption edge, including its tail, and use (3). This also requires $\tau_{nr}$, which a single lifetime does not supply.

A doping series gives $B_{\rm eff}$ as the slope of $1/\tau$ against $N_A$, provided $P_r$ and $\tau_{nr}$ stay the same across the series. Free-carrier absorption grows with doping and can spoil the first condition.

A thickness series needs a separate value for the surfaces. If both faces recombine with velocity $S$ and the density is uniform, the loss per area $2S\delta$ acts on a content $\delta d$, which gives a rate $2S/d$. Surface loss therefore also makes thicker films live longer.

Measuring one film before and after removal of its substrate avoids the small difference $1-P_r$. If the process leaves $\tau_{nr}$ and $N_A$ unchanged, subtracting (3) for the two cases gives

$$B=\frac{1/\tau_{\rm sub}-1/\tau_{\rm air}}{N_A\,(P_{r,\rm air}-P_{r,\rm sub})} .$$

With the model's lifetimes the numerator is $(1/56.3-1/388)\ \mathrm{ns^{-1}}=1.52\times10^7\ \mathrm{s^{-1}}$. The difference of probabilities is 0.181, and the quotient returns $8.4\times10^{-10}\ \mathrm{cm^3/s}$. An error of 0.01 in that difference now costs about 6% in $B$, whereas the same error in $P_r$ for the air case alone would be more than half of $1-P_r$. The cladding still has to be included: using 0.80 where 0.832 applies would make the inferred $B$ about 18% too low.
